**Threshold and mean free path for an undamped recoil plasmon pole**

The program examines a free electron of kinetic energy $E$ exciting a pole of energy $W=E_p+R$, where $E_p$ is the plasmon energy, $R=\hbar^2q^2/2m$ the recoil energy and $\hbar q$ the momentum transfer. A search over momentum transfers and angles asserts the threshold $2E_p$, as well as the different thresholds for a flat pole, for $W^2=E_p^2+R^2$ and for a lighter incident electron. The f-sum rule is asserted by diagonalizing a quartic oscillator. The closed formula for the mean free path is asserted to within 1% against a two-dimensional integral of a slightly damped loss function at 45, 60 and 80 eV, and the mean loss at 80 eV. At $1.5E_p$ the program also asserts that doubling a very small width doubles the rate. For the PMMA-like example the output gives $E_p=19.87$ eV and a threshold of 39.74 eV. At 30 eV the sharp pole gives an infinite path, while a rough width of 12 eV and a rough gap of 5 eV give 0.927 nm.

## Verification by program

```python
"""
Result under test: a free electron of kinetic energy E cannot excite an
undamped mode of energy W(q) = Ep + R, R = hbar^2 q^2 / 2m, unless E >= 2 Ep.
Above threshold, with u = sqrt(1 - 2 Ep/E) and Bohr radius a0,
  1/path = Ep/(4 a0 E) * ln[(1+u)(3+u)/((1-u)(3-u))].
Ep: plasmon energy; q: momentum transfer / hbar; R: free-recoil energy;
path: inelastic mean free path. Energies are in eV unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hbar, mass, charge = const.hbar, const.m_e, const.e
eps0 = const.epsilon_0
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]

# Rough inputs for a PMMA-like resist, repeat unit C5H8O2
density = 1.19          # g/cm3
molar_mass = 100.12     # g/mol
valence = 5 * 4 + 8 * 1 + 2 * 6
width = 12.0            # eV, rough width of the loss peak
gap = 5.0               # eV, rough smallest electronic loss
energy = 80.0           # eV, typical photoelectron in EUV exposure
electron_density = density * 1e6 / molar_mass * const.N_A * valence
Ep = hbar * np.sqrt(electron_density * charge**2 / (eps0 * mass)) / charge


# Threshold by search over momentum transfer and angle (units Ep = hbar = m = 1)
fraction = np.linspace(0.0, 2.0, 2401)[1:, None]      # q/k
cosine = np.linspace(-1.0, 1.0, 41)[None, :]


def energy_surplus(E, mode, mass_ratio=1.0):
    """Initial energy minus final electron energy minus mode energy."""
    k = np.sqrt(2 * mass_ratio * E)
    q = fraction * k
    final = (k**2 + q**2 - 2 * k * q * cosine) / (2 * mass_ratio)
    return E - final - mode(q**2 / 2)


def search_threshold(mode, mass_ratio=1.0):
    low, high = 0.5, 4.0
    for _ in range(40):
        middle = (low + high) / 2
        if energy_surplus(middle, mode, mass_ratio).max() >= 0:
            high = middle
        else:
            low = middle
    return high


def recoil_mode(R):
    return 1 + R


def flat_mode(R):
    return 1 + 0 * R


def quadrature_mode(R):
    return np.sqrt(1 + R**2)


threshold = search_threshold(recoil_mode)
threshold_flat = search_threshold(flat_mode)
threshold_quad = search_threshold(quadrature_mode)
light_ratio = 0.8
threshold_light = search_threshold(recoil_mode, light_ratio)
assert abs(threshold - 2) < 1e-5
assert abs(threshold_flat - 1) < 1e-5
assert abs(threshold_quad - np.sqrt(27 / 16)) < 1e-5
assert abs(threshold_light - (1 + light_ratio)) < 1e-5

# The single event allowed at threshold
surplus = energy_surplus(threshold, recoil_mode)
row, column = np.unravel_index(np.argmax(surplus), surplus.shape)
q_over_k = fraction[row, 0]
threshold_loss = 1 + threshold * q_over_k**2
assert abs(q_over_k - 0.5) < 2e-3 and cosine[0, column] == 1.0
assert abs(threshold_loss - 1.5) < 5e-3

# Allowed recoil energies at the example energy: roots against search
u = np.sqrt(1 - 2 * Ep / energy)
R_low, R_high = energy * (1 - u)**2 / 4, energy * (1 + u)**2 / 4
allowed = (energy_surplus(energy / Ep, recoil_mode) >= 0).any(axis=1)
found = fraction[allowed, 0]
grid_step = fraction[1, 0] - fraction[0, 0]
assert abs(found.min() - np.sqrt(R_low / energy)) < 1.01 * grid_step
assert abs(found.max() - np.sqrt(R_high / energy)) < 1.01 * grid_step

# f-sum rule by diagonalizing a quartic oscillator (hbar = m = 1)
size, q_test = 150, 1.3
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
position = (lower + lower.T) / np.sqrt(2)
difference = lower.T - lower
hamiltonian = -difference @ difference / 4 + np.linalg.matrix_power(position, 4)
levels, states = np.linalg.eigh(hamiltonian)
x_values, x_states = np.linalg.eigh(position)
kicked = x_states @ (np.exp(1j * q_test * x_values)
                     * (x_states.T @ states[:, 0]))
weights = np.abs(states.T @ kicked)**2
f_sum = np.sum((levels - levels[0]) * weights)
assert abs(f_sum / (q_test**2 / 2) - 1) < 1e-6


def loss_function(W, mode_energy, damping):
    return Ep**2 * damping * W / ((mode_energy**2 - W**2)**2
                                  + (damping * W)**2)


# Damping must leave the f-sum unchanged
def first_moment(W):
    return W * loss_function(W, Ep + 5.0, width)


moment = quad(first_moment, 0, 100)[0] + quad(first_moment, 100, np.inf)[0]
assert abs(moment / (np.pi * Ep**2 / 2) - 1) < 1e-6

nodes, node_weights = np.polynomial.legendre.leggauss(160)


def damped_result(E, damping, smallest_loss=0.0):
    """Inverse path (1/nm) and mean loss (eV) from the momentum integral."""
    log_R = np.linspace(np.log(1e-7 * Ep), np.log(4 * E), 8000)
    R = np.exp(log_R)
    largest_loss = 2 * np.sqrt(E * R) - R
    keep = largest_loss > smallest_loss
    mode_energy = Ep + R[keep]
    # The tangent map resolves the narrow peak of the loss function
    start = np.arctan(2 * (smallest_loss - mode_energy) / damping)
    stop = np.arctan(2 * (largest_loss[keep] - mode_energy) / damping)
    half = (stop - start) / 2
    angle = (start + half)[:, None] + half[:, None] * nodes
    W = mode_energy[:, None] + damping / 2 * np.tan(angle)
    jacobian = damping / 2 / np.cos(angle)**2 * half[:, None] * node_weights
    strength = loss_function(W, mode_energy[:, None], damping) * jacobian
    inner, inner_loss = np.zeros_like(R), np.zeros_like(R)
    inner[keep] = strength.sum(axis=1)
    inner_loss[keep] = (strength * W).sum(axis=1)
    speed = np.sqrt(2 * E * charge / mass)
    prefactor = 2 * charge**2 / (4 * np.pi**2 * eps0 * hbar**2 * speed**2)
    # dq/q = d(log R)/2; the factor charge converts the loss from eV to J
    total = np.trapezoid(inner, log_R) if hasattr(np, "trapezoid") \
        else np.trapz(inner, log_R)
    total_loss = np.trapezoid(inner_loss, log_R) if hasattr(np, "trapezoid") \
        else np.trapz(inner_loss, log_R)
    return prefactor * charge * total / 2 * 1e-9, total_loss / total


def pole_inverse_path(E):
    if E <= 2 * Ep:
        return 0.0
    v = np.sqrt(1 - 2 * Ep / E)
    logarithm = np.log((1 + v) * (3 + v) / ((1 - v) * (3 - v)))
    return Ep / (4 * bohr_nm * E) * logarithm


# Undamped formula against the momentum integral at very small width;
# 1 percent covers the remaining width and the grid at the sharp edges
for test_energy in (45.0, 60.0, energy):
    numeric, numeric_loss = damped_result(test_energy, 0.001 * Ep)
    assert abs(numeric / pole_inverse_path(test_energy) - 1) < 0.01
pole_log = np.log((1 + u) * (3 + u) / ((1 - u) * (3 - u)))
mean_loss = Ep * np.log(R_high / R_low) / pole_log
assert abs(numeric_loss / mean_loss - 1) < 0.01

# Below threshold the rate must vanish in proportion to the width
weak = damped_result(1.5 * Ep, 0.001 * Ep)[0]
double = damped_result(1.5 * Ep, 0.002 * Ep)[0]
assert abs(double / weak - 2) < 0.02
assert weak < 0.01 * pole_inverse_path(energy)

# Square-root onset just above threshold
near = 2 * Ep * (1 + 1e-4)
near_u = np.sqrt(1 - 2 * Ep / near)
assert abs(pole_inverse_path(near) * 3 * bohr_nm / near_u - 1) < 1e-3


# Small-q form of exchange: amplitude ratio q^2/k^2 = R/E, valid only for q << k.
# The full ratio is q^2/|k-q|^2, which equals 1 at threshold, where the factor is 1.
def exchange_factor(ratio):
    return 1 - ratio + ratio**2


plain = quad(lambda R: 1 / (R * (Ep + R)), R_low, R_high)[0]
exchanged = quad(lambda R: exchange_factor(R / energy) / (R * (Ep + R)),
                 R_low, R_high)[0]
thermal = const.k * 300 / charge
rest_energy = mass * const.c**2 / charge

print(f"Rough resist density: {density:.2f} g/cm3")
print(f"Repeat-unit molar mass: {molar_mass:.2f} g/mol")
print(f"Valence electrons per repeat unit: {valence}")
print(f"Valence electron density: {electron_density*1e-6:.3e} cm^-3")
print(f"Plasmon energy Ep: {Ep:.2f} eV")
print(f"Threshold 2 Ep: {2*Ep:.2f} eV = {2*Ep*charge:.3e} J")
print(f"Searched threshold, recoil pole: {threshold:.4f} Ep")
print(f"Searched threshold, flat pole: {threshold_flat:.4f} Ep")
print(f"Searched threshold, W^2=Ep^2+R^2: {threshold_quad:.4f} Ep")
print(f"Searched threshold, band mass {light_ratio:.1f} m: "
      f"{threshold_light:.4f} Ep")
print(f"Flat-pole threshold: {threshold_flat*Ep:.2f} eV")
print(f"W^2=Ep^2+R^2 threshold: {threshold_quad*Ep:.2f} eV")
print(f"Band-mass {light_ratio:.1f} m threshold: {threshold_light*Ep:.2f} eV")
print(f"At threshold q/k: {q_over_k:.3f}")
print(f"At threshold loss: {threshold_loss*Ep:.2f} eV")
print(f"At threshold energy kept: {(threshold-threshold_loss)*Ep:.2f} eV")
print(f"f-sum, quartic oscillator, sum/(q^2/2): {f_sum/(q_test**2/2):.8f}")
print(f"Example electron energy: {energy:.1f} eV")
print(f"Example u: {u:.4f}")
print(f"Recoil energy range: {R_low:.2f} to {R_high:.2f} eV")
print(f"Allowed loss range: {Ep+R_low:.2f} to {Ep+R_high:.2f} eV")
print(f"Logarithm in inverse path: {pole_log:.4f}")
print(f"Mean loss, pole: {mean_loss:.2f} eV")
print(f"Energy left after mean loss: {energy-mean_loss:.2f} eV")
print(f"Small-width integral, inverse path: {numeric:.4f} nm^-1")
print(f"Pole formula, inverse path: {pole_inverse_path(energy):.4f} nm^-1")
print(f"Rate ratio on doubling small width at 1.5 Ep: {double/weak:.4f}")
print(f"Rough peak width: {width:.1f} eV; rough gap: {gap:.1f} eV")
for E in (30.0, 45.0, 60.0, energy):
    pole = pole_inverse_path(E)
    pole_text = f"{1/pole:.3f} nm" if pole > 0 else "infinite"
    damped = damped_result(E, width, gap)[0]
    print(f"E={E:.0f} eV: path pole {pole_text}, damped {1/damped:.3f} nm")
print(f"Small-q exchange form at threshold (invalid there): {exchange_factor(q_over_k**2):.4f}")
print(f"Small-q exchange form, extrapolated, on rate at example energy: {exchanged/plain:.3f}")
print(f"Born parameter at example energy: {np.sqrt(rydberg/energy):.3f}")
print(f"Born parameter at threshold: {np.sqrt(rydberg/(2*Ep)):.3f}")
print(f"Kinetic/rest energy at example energy: {energy/rest_energy:.2e}")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print(f"Thermal energy / Ep: {thermal/Ep:.2e}")
print("all assertions hold")
```

It prints:

```
Rough resist density: 1.19 g/cm3
Repeat-unit molar mass: 100.12 g/mol
Valence electrons per repeat unit: 40
Valence electron density: 2.863e+23 cm^-3
Plasmon energy Ep: 19.87 eV
Threshold 2 Ep: 39.74 eV = 6.367e-18 J
Searched threshold, recoil pole: 2.0000 Ep
Searched threshold, flat pole: 1.0000 Ep
Searched threshold, W^2=Ep^2+R^2: 1.2990 Ep
Searched threshold, band mass 0.8 m: 1.8000 Ep
Flat-pole threshold: 19.87 eV
W^2=Ep^2+R^2 threshold: 25.81 eV
Band-mass 0.8 m threshold: 35.76 eV
At threshold q/k: 0.500
At threshold loss: 29.80 eV
At threshold energy kept: 9.93 eV
f-sum, quartic oscillator, sum/(q^2/2): 1.00000000
Example electron energy: 80.0 eV
Example u: 0.7094
Recoil energy range: 1.69 to 58.44 eV
Allowed loss range: 21.56 to 78.31 eV
Logarithm in inverse path: 2.2541
Mean loss, pole: 31.24 eV
Energy left after mean loss: 48.76 eV
Small-width integral, inverse path: 2.6443 nm^-1
Pole formula, inverse path: 2.6448 nm^-1
Rate ratio on doubling small width at 1.5 Ep: 2.0000
Rough peak width: 12.0 eV; rough gap: 5.0 eV
E=30 eV: path pole infinite, damped 0.927 nm
E=45 eV: path pole 0.509 nm, damped 0.517 nm
E=60 eV: path pole 0.371 nm, damped 0.436 nm
E=80 eV: path pole 0.378 nm, damped 0.444 nm
Small-q exchange form at threshold (invalid there): 0.8125
Small-q exchange form, extrapolated, on rate at example energy: 0.901
Born parameter at example energy: 0.412
Born parameter at threshold: 0.585
Kinetic/rest energy at example energy: 1.57e-04
Thermal energy at 300 K: 0.0259 eV
Thermal energy / Ep: 1.30e-03
all assertions hold
```
